# Choosing the Displacement for a Central-Difference Force Constant: verification in Python

```python
"""
Result under test: the central-difference force constant
    k_est = -[F(+h) - F(-h)] / (2 h)
has its smallest total error at h_opt = (3 s / M)**(1/3), where
    s = size of the error in each force (eV/A),
    M = magnitude of the third derivative of the force (eV/A^4),
    h = displacement (A).
The same h_opt holds for bounded noise (worst case) and for independent
random noise (root mean square). Test forces come from a Morse well
V(x) = D (1 - exp(-a x))**2 for an oxygen atom against a fixed lattice.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

# Inputs
noise = 1.0e-4             # eV/A
third = 300.0              # eV/A^4, magnitude
a = 2.0                    # 1/A, Morse range parameter
mass_o, mass_hf = 15.999, 178.49   # atomic mass units
temperature = 300.0        # K
residual_force = 1.0e-3    # eV/A, imperfect relaxation
correlation = 0.5          # between the two force errors

# Morse well whose fourth energy derivative equals the chosen value
x_s, D_s = sp.symbols("x D", positive=True)
V_s = D_s * (1 - sp.exp(-sp.Rational(2) * x_s)) ** 2
assert a == 2.0
fourth_per_D = float(sp.diff(V_s, x_s, 4).subs({x_s: 0, D_s: 1}))
depth = third / fourth_per_D
deriv = {n: depth * float(sp.diff(V_s, x_s, n).subs({x_s: 0, D_s: 1}))
         for n in (2, 3, 4, 6)}
k_true = deriv[2]
assert abs(14 * depth * a**4 - third) < 1e-9


def force(x):
    e = np.exp(-a * x)
    return -2 * depth * a * e * (1 - e)


def k_central(h, e_plus=0.0, e_minus=0.0, x0=0.0):
    return -(force(x0 + h) + e_plus - force(x0 - h) - e_minus) / (2 * h)


def worst_central(h, s):
    return max(abs(k_central(h, p * s, m * s) - k_true)
               for p, m in itertools.product((-1, 1), repeat=2))


def worst_forward(h, s):
    return max(abs(-(force(h) + p * s - force(0.0) - m * s) / h - k_true)
               for p, m in itertools.product((-1, 1), repeat=2))


def minimise(function, low, high):
    r = minimize_scalar(function, bounds=(low, high), method="bounded",
                        options={"xatol": 1e-9})
    return r.x, r.fun


# Derived formulas
h_opt = (3 * noise / third) ** (1 / 3)
err_opt = 1.5 * noise / h_opt
rms_opt = np.sqrt(3) / 2 * noise / h_opt

# Truncation error, with its sign, from noise-free forces
trunc = k_central(h_opt) - k_true
assert abs(trunc / (third * h_opt**2 / 6) - 1) < 1e-3
next_term = deriv[6] * h_opt**4 / 120
assert abs((trunc - third * h_opt**2 / 6) / next_term - 1) < 1e-2

# Worst-case optimum found by search over the step
h_num, err_num = minimise(lambda h: worst_central(h, noise), 0.001, 0.05)
assert abs(h_num / h_opt - 1) < 1e-3
assert abs(err_num / err_opt - 1) < 1e-3
noise_part = worst_central(h_opt, noise) - trunc
assert abs(noise_part / trunc - 2) < 1e-3

# Random noise: sampled mean-square error, same samples at every step
rng = np.random.default_rng(12345)
samples = 400000
g1, g2, common = rng.standard_normal((3, samples))


def sampled_rms(h, n1, n2):
    error = k_central(h, noise * n1, noise * n2) - k_true
    return np.sqrt(np.mean(error**2))


h_rms, rms_num = minimise(lambda h: sampled_rms(h, g1, g2), 0.002, 0.04)
# One percent is well above the sampling scatter, about 0.1 percent or less
assert abs(h_rms / h_opt - 1) < 0.01
assert abs(rms_num / rms_opt - 1) < 0.01
c1 = np.sqrt(correlation) * common + np.sqrt(1 - correlation) * g1
c2 = np.sqrt(correlation) * common + np.sqrt(1 - correlation) * g2
h_cor, rms_cor = minimise(lambda h: sampled_rms(h, c1, c2), 0.002, 0.04)
assert abs(h_cor / (h_opt * (1 - correlation) ** (1 / 6)) - 1) < 0.01

# Step at which noise and truncation are equal
h_equal = brentq(lambda h: k_central(h) - k_true - noise / h, 0.002, 0.05)
err_equal = worst_central(h_equal, noise)
assert abs(h_equal / (2 ** (1 / 3) * h_opt) - 1) < 1e-3
assert abs(err_equal / err_num / (4 / (3 * 2 ** (1 / 3))) - 1) < 1e-3

# Tenfold quieter forces
h_quiet, err_quiet = minimise(lambda h: worst_central(h, noise / 10),
                              0.0005, 0.03)
assert abs(h_quiet / h_num / 10 ** (-1 / 3) - 1) < 1e-3
assert abs(err_quiet / err_num / 10 ** (-2 / 3) - 1) < 1e-3

# Forward difference
h_fwd, err_fwd = minimise(lambda h: worst_forward(h, noise), 0.0003, 0.02)
# Two percent allows for the next Taylor term of the one-sided formula
assert abs(h_fwd / (2 * np.sqrt(noise / abs(deriv[3]))) - 1) < 0.02
assert abs(err_fwd / (2 * np.sqrt(noise * abs(deriv[3]))) - 1) < 0.02
assert err_fwd > 5 * err_num

# Reference geometry not fully relaxed
x_off = brentq(lambda x: force(x) - residual_force, -0.01, 0.01)
k_shift = k_central(1e-4, x0=x_off) - k_central(1e-4)
assert abs(abs(k_shift) / (abs(deriv[3]) * residual_force / k_true) - 1) < 0.01

# Vibration of oxygen: harmonic value, error from k, anharmonic levels
hbar2 = const.hbar**2 / (const.atomic_mass * 1e-20) / const.e  # eV A^2 u
to_cm = const.e / (const.h * const.c * 100)                  # cm^-1 per eV


def wavenumber(k, mass):
    return np.sqrt(hbar2 * k / mass) * to_cm


nu = wavenumber(k_true, mass_o)
nu_error = wavenumber(k_true + err_num, mass_o) - nu
assert abs(nu_error / (nu * err_num / (2 * k_true)) - 1) < 1e-3
dx = 0.01
grid = np.arange(-0.5, 1.2 + dx / 2, dx)
diff = np.subtract.outer(np.arange(grid.size), np.arange(grid.size))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
kinetic = kinetic * (-1.0) ** np.abs(diff) * hbar2 / (2 * mass_o * dx**2)
potential = depth * (1 - np.exp(-a * grid)) ** 2
levels = np.linalg.eigvalsh(kinetic + np.diag(potential))
fundamental = (levels[1] - levels[0]) * to_cm
anharmonic = fundamental - nu
assert abs(anharmonic / (-hbar2 * a**2 / mass_o * to_cm) - 1) < 1e-3
hot_band = (levels[2] - levels[1]) * to_cm
assert abs((hot_band - fundamental) / anharmonic - 1) < 1e-3
kT = const.k * temperature / const.e
population_ratio = np.exp(-(levels[1] - levels[0]) / kT)
reduced = mass_o * mass_hf / (mass_o + mass_hf)
recoil = wavenumber(k_true, reduced) - nu
assert abs(anharmonic) > nu_error and recoil > nu_error

print(f"force noise s = {noise:.4f} eV/A")
print(f"third force derivative, magnitude M = {third:.0f} eV/A^4")
print(f"Morse range parameter a = {a:.1f} 1/A")
print(f"Morse depth D = {depth:.4f} eV")
print(f"true force constant k = {k_true:.4f} eV/A^2")
print(f"third energy derivative = {deriv[3]:.2f} eV/A^3")
print(f"optimal step, formula = {h_opt:.5f} A = {h_opt*100:.3f} pm")
print(f"optimal step, worst-case search = {h_num:.5f} A")
print(f"optimal step, random-noise search = {h_rms:.5f} A")
print(f"noise part at optimum = {noise_part:.5f} eV/A^2")
print(f"truncation part at optimum = {trunc:.5f} eV/A^2")
print(f"least worst-case error = {err_num:.5f} eV/A^2")
print(f"relative worst-case error = {100*err_num/k_true:.3f} percent")
print(f"least rms error, formula = {rms_opt:.5f} eV/A^2")
print(f"least rms error, sampled = {rms_num:.5f} eV/A^2")
print("step (A), noise, truncation, worst total (eV/A^2):")
for h in (0.0025, 0.005, 0.01, 0.02, 0.04):
    total = worst_central(h, noise)
    cut = k_central(h) - k_true
    print(f"  {h:.4f}  {total-cut:.5f}  {cut:.5f}  {total:.5f}")
print(f"step with equal parts = {h_equal:.5f} A")
print(f"worst error with equal parts = {err_equal:.5f} eV/A^2")
print(f"ratio to least error = {err_equal/err_num:.4f}")
print(f"noise ten times smaller: step = {h_quiet:.5f} A")
print(f"noise ten times smaller: error = {err_quiet:.5f} eV/A^2")
print(f"error reduction factor = {err_num/err_quiet:.3f}")
print(f"forward difference: best step = {h_fwd:.5f} A")
print(f"forward difference: least error = {err_fwd:.4f} eV/A^2")
print(f"forward/central error ratio = {err_fwd/err_num:.2f}")
print(f"next truncation term = {next_term:.2e} eV/A^2")
print(f"noise correlation tried = {correlation:.1f}")
print(f"optimal step with that correlation = {h_cor:.5f} A")
print(f"residual force tried = {residual_force:.4f} eV/A")
print(f"offset from minimum = {x_off:.2e} A")
print(f"shift of k from that offset = {k_shift:.5f} eV/A^2")
print(f"oxygen mass = {mass_o:.3f} u, hafnium mass = {mass_hf:.2f} u")
print(f"harmonic wavenumber = {nu:.2f} cm^-1")
print(f"its error from worst error in k = {nu_error:.3f} cm^-1")
print(f"anharmonic fundamental = {fundamental:.2f} cm^-1")
print(f"anharmonic shift = {anharmonic:.2f} cm^-1")
print(f"first hot band = {hot_band:.2f} cm^-1")
print(f"temperature = {temperature:.0f} K")
print(f"population ratio, level 1 to 0 = {population_ratio:.4f}")
print(f"shift from hafnium recoil = {recoil:.2f} cm^-1")
print("all assertions hold")
```

Output:

```
force noise s = 0.0001 eV/A
third force derivative, magnitude M = 300 eV/A^4
Morse range parameter a = 2.0 1/A
Morse depth D = 1.3393 eV
true force constant k = 10.7143 eV/A^2
third energy derivative = -64.29 eV/A^3
optimal step, formula = 0.01000 A = 1.000 pm
optimal step, worst-case search = 0.01000 A
optimal step, random-noise search = 0.01000 A
noise part at optimum = 0.01000 eV/A^2
truncation part at optimum = 0.00500 eV/A^2
least worst-case error = 0.01500 eV/A^2
relative worst-case error = 0.140 percent
least rms error, formula = 0.00866 eV/A^2
least rms error, sampled = 0.00866 eV/A^2
step (A), noise, truncation, worst total (eV/A^2):
  0.0025  0.04000  0.00031  0.04031
  0.0050  0.02000  0.00125  0.02125
  0.0100  0.01000  0.00500  0.01500
  0.0200  0.00500  0.02001  0.02501
  0.0400  0.00250  0.08011  0.08261
step with equal parts = 0.01260 A
worst error with equal parts = 0.01587 eV/A^2
ratio to least error = 1.0583
noise ten times smaller: step = 0.00464 A
noise ten times smaller: error = 0.00323 eV/A^2
error reduction factor = 4.642
forward difference: best step = 0.00250 A
forward difference: least error = 0.1600 eV/A^2
forward/central error ratio = 10.67
next truncation term = 4.43e-07 eV/A^2
noise correlation tried = 0.5
optimal step with that correlation = 0.00891 A
residual force tried = 0.0010 eV/A
offset from minimum = -9.33e-05 A
shift of k from that offset = 0.00600 eV/A^2
oxygen mass = 15.999 u, hafnium mass = 178.49 u
harmonic wavenumber = 426.74 cm^-1
its error from worst error in k = 0.299 cm^-1
anharmonic fundamental = 418.31 cm^-1
anharmonic shift = -8.43 cm^-1
first hot band = 409.88 cm^-1
temperature = 300 K
population ratio, level 1 to 0 = 0.1345
shift from hafnium recoil = 18.72 cm^-1
all assertions hold
```
